# Why an average atom is not Bragg additivity in nuclear stopping

## Question

I need the nuclear stopping power of an amorphous HfO₂ film for 20 keV arsenic ions. The universal stopping formula takes one target atomic number and one target mass. Since one atom in three is hafnium and two are oxygen, I used

$$\bar Z=\frac{72+2\times 8}{3}=29.33,\qquad \bar M=\frac{178.49+2\times 15.999}{3}=70.16\ \text{u},$$

and multiplied the resulting cross-section by the total number of atoms per volume. This gave about 2350 eV/nm.

I took this to be Bragg's rule, because each element enters in proportion to its abundance. A colleague says that it is not, and that the formula must be evaluated separately for Hf and O. Does the order of averaging matter, and if so, by how much here?

## Answer

It matters. Bragg additivity averages the stopping cross-sections of the elements. You averaged the arguments of the cross-section, which gives the same result if the cross-section varies linearly between the two elements, and here it does not.

### What is additive

Let the film have $N$ atoms per volume, with atomic fractions $x_i$, arranged at random. Assume that the ion meets one atom at a time. In a layer so thin that the ion energy $E$ hardly changes, the expected number of encounters with species $i$ at impact parameters between $b$ and $b+db$ is $N x_i\,\Delta x\,2\pi b\,db$. If such an encounter transfers energy $T_i(b)$, the mean loss is

$$\langle\Delta E\rangle=N\Delta x\sum_i x_i\int_0^\infty T_i(b)\,2\pi b\,db
= N\Delta x\sum_i x_iS_i .$$

The integral $S_i=S(Z_i,M_i,E)$ is the stopping cross-section per atom. The correct stopping power within this model is therefore $N\sum_i x_iS(Z_i,M_i,E)$, whereas yours is $N\,S(\bar Z,\bar M,E)$. No collision in the film has the fictitious atom $(\bar Z,\bar M)$ as its target.

### Where the universal formula comes from

Let the ion have charge number $Z_1$, mass $M_1$ and speed $v$, and let the target atom $(Z_2,M_2)$ be at rest. The centre of mass moves at $V=M_1v/(M_1+M_2)$, so in its frame the target has speed $V$. An elastic collision turns that velocity through an angle $\theta$ without changing its magnitude. The change of velocity, which is the target's final laboratory velocity, has magnitude $2V\sin(\theta/2)$. Hence

$$T=\tfrac12M_2\,4V^2\sin^2\frac\theta2=\gamma E\sin^2\frac\theta2,
\qquad \gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.$$

The relative motion has energy $E_c=EM_2/(M_1+M_2)$. Take the screened Coulomb potential

$$U(r)=\frac{Z_1Z_2e^2}{r}\,\phi(r/a),$$

where $e^2$ stands for $e^2/(4\pi\varepsilon_0)=1.440$ eV nm and $a$ is the screening length. Conservation of angular momentum and energy gives, for the polar angle $\varphi$,

$$\dot\varphi=\frac{vb}{r^2},\qquad
\dot r^2=v^2\left[1-\frac{U(r)}{E_c}-\frac{b^2}{r^2}\right].$$

Dividing $\dot\varphi$ by $|\dot r|$ and integrating over both halves of the orbit, from the closest approach $r_0$ outwards, gives

$$\theta=\pi-2b\int_{r_0}^\infty\frac{dr}{r^2\sqrt{1-U/E_c-b^2/r^2}} .$$

Now put $r=ax$ and $b=aB$. The potential term becomes $\phi(x)/(\varepsilon x)$, with

$$\varepsilon=\frac{aE_c}{Z_1Z_2e^2}=\frac{aM_2E}{Z_1Z_2e^2(M_1+M_2)} .$$

For a given function $\phi$, the angle thus depends on $B$ and $\varepsilon$ alone. Since $2\pi b\,db=\pi a^2d(B^2)$,

$$S=\pi a^2\gamma E\int_0^\infty\sin^2\frac\theta2\,d(B^2)
=\frac{\pi a^2\gamma E}{\varepsilon}\,s_n(\varepsilon),$$

where $s_n$ is defined as $\varepsilon$ times the integral. Inserting $\gamma$ and $\varepsilon$ gives

$$\frac{\gamma E}{\varepsilon}=\frac{4M_1M_2E}{(M_1+M_2)^2}\,
\frac{Z_1Z_2e^2(M_1+M_2)}{aM_2E}
=\frac{4Z_1Z_2e^2}{a}\frac{M_1}{M_1+M_2},$$

and therefore

$$S=4\pi aZ_1Z_2e^2\,\frac{M_1}{M_1+M_2}\,s_n(\varepsilon).$$

The universal choice of screening length, with Bohr radius $a_0$, is $a=0.8854\,a_0/(Z_1^{0.23}+Z_2^{0.23})$. The corresponding fit for $\varepsilon\le30$ is

$$s_n=\frac{\ln(1+1.1383\varepsilon)}{2(\varepsilon+0.01321\varepsilon^{0.21226}+0.19593\varepsilon^{0.5})};$$

above 30 one uses $s_n=\ln\varepsilon/(2\varepsilon)$. The target enters through $a$, through the mass factor and through $\varepsilon$, so nothing makes $S$ linear in $(Z_2,M_2)$.

### The two results for your film

For hafnium, $a=0.009544$ nm, so

$$\varepsilon=\frac{0.009544\times178.49\times20000}{33\times72\times1.440\times(74.922+178.49)}=0.0393,$$

which gives $s_n=0.2581$ and

$$S_{\rm Hf}=4\pi(0.009544)(33)(72)(1.440)\frac{74.922}{253.41}(0.2581)=31.3\ \text{eV nm}^2.$$

The same steps for the other targets give:

| Target | $a$ (nm) | $\varepsilon$ | $s_n$ | $S$ (eV nm²) |
|---|---:|---:|---:|---:|
| Hf | 0.00954 | 0.0393 | 0.258 | 31.31 |
| O | 0.01218 | 0.1127 | 0.323 | 15.49 |
| Average atom | 0.01062 | 0.0737 | 0.300 | 28.78 |

The additive cross-section is

$$S_B=\frac{31.31+2\times15.49}{3}=20.76\ \text{eV nm}^2,$$

or $208\times10^{-15}$ eV cm² per atom. Your value is $288\times10^{-15}$ eV cm². The discrepancy relative to the additive result is

$$\frac{28.78}{20.76}-1=0.386\approx39\,\%.$$

With a rough film density of 9.5 g/cm³ there are 81.5 atoms/nm³. The additive stopping power is then $81.5\times20.76\approx1690$ eV/nm, against your 2350 eV/nm. The density multiplies both values, so at fixed composition it does not affect the 39 %.

The fit is not to blame. Evaluating the scattering integral directly, with the universal screening function, gives 20.77 and 28.81 eV nm², a discrepancy of 38.7 %.

Within this model of independent encounters, the averaging can be checked by drawing encounters at random. Each of three million encounters was assigned to Hf with probability 1/3 and to O otherwise, with impact parameters uniform over the area of a disc much wider than the screening lengths. The mean loss times the disc area was $20.74\pm0.11$ eV nm², where the uncertainty is one standard error. This agrees with the additive integral and excludes the average atom.

### Why your value is too high

Draw a straight line in the $(Z,M)$ plane from O at $t=0$ to Hf at $t=1$, and let $F(t)$ be the cross-section along it at fixed ion energy. Your average atom sits at $t=x=1/3$. The difference between the methods is

$$D=F(x)-(1-x)F(0)-xF(1).$$

Define $K(t)=(1-x)t$ for $t<x$ and $K(t)=x(1-t)$ for $t>x$. This function is continuous, vanishes at both ends, and has slopes $1-x$ and $-x$. Integrating by parts,

$$\int_0^1KF''\,dt=-\int_0^1K'F'\,dt
=-(1-x)[F(x)-F(0)]+x[F(1)-F(x)].$$

The terms in $F(x)$ add up to $-F(x)$, so the right-hand side is $-D$ and

$$D=-\int_0^1K(t)F''(t)\,dt .$$

Since $K$ is positive between the ends, a curve that bends downwards ($F''<0$) makes the average atom stop too strongly. For As in HfO₂ at 20 keV, $F''$ was negative at all 101 evenly spaced points tested. The curvature integral gives 8.02 eV nm², equal to the direct difference $28.78-20.76$.

To see which parts of the formula contribute, split it into factors. Write $S=A\,m\,s_n$, with $A=4\pi aZ_1Z_2e^2$ and $m=M_1/(M_1+M_2)$. For Hf, O and the average atom, $A$ is 410, 58 and 186 eV nm², while $m$ is 0.296, 0.824 and 0.516. Hafnium has the larger $A$ but the smaller $m$, and oxygen the reverse. The factor $m$ is not the largest fraction of energy that can be transferred in one collision. That fraction is $\gamma$, which is 0.83 for Hf and 0.58 for O.

With bars for atomic-fraction averages, $\bar A=175.5$ eV nm², $\bar m=0.648$ and $\overline{Am}=72.4$ eV nm². The ratio of your result to the additive one then factorizes as

$$\frac{S(\bar Z,\bar M)}{S_B}=
\underbrace{\frac{186.1}{175.5}}_{1.06}\;
\underbrace{\frac{0.516}{0.648}}_{0.80}\;
\underbrace{\frac{175.5\times0.648}{72.4}}_{1.57}\;
\underbrace{\frac{0.2995}{0.2868}}_{1.04}\approx1.39 .$$

The first two factors come from averaging the arguments of $A$ and $m$ separately. The third measures their anticorrelation: a large $A$ goes with a small $m$. In the last, 0.2868 is $S_B/\overline{Am}$, the mean of $s_n$ weighted by $x_iA_im_i$. The anticorrelation is the largest contribution in this factorization, and the average atom has no means of representing it.

Artificial targets show that this anticorrelation is not the only cause. If both elements are given the mass 70.16 u but keep their charges, $m$ is the same for both, yet the discrepancy is still 23.0 %. It then comes mainly from $s_n$, which is 0.23 for the hafnium charge and 0.35 for the oxygen charge, so that a large $A$ goes with a small $s_n$. If both are given the charge 29.33 but keep their masses, it is −2.5 %. These do not add up to 38.6 %, so the pairing of charge with mass matters. The negative value also shows that an average atom need not overestimate the stopping of every conceivable mixture.

### When the shortcut does less harm

If the constituents are close together in the $(Z,M)$ plane, the line is short. Because $t$ measures the fraction of the line covered, $F''$ contains the square of the separation, and $D$ tends to zero as the constituents merge. For As in SiO₂ at the same 20 keV, the discrepancy is 1.7 %. Success there does not license the shortcut for HfO₂.

Raising the ion energy above 20 keV also helps, but slowly. For large $\varepsilon$, insert $s_n=\ln\varepsilon/(2\varepsilon)$ and the definition of $\varepsilon$:

$$S=4\pi aZ_1Z_2e^2\frac{M_1}{M_1+M_2}\,
\frac{\ln\varepsilon}{2}\,
\frac{Z_1Z_2e^2(M_1+M_2)}{aM_2E}
=\frac{2\pi Z_1^2Z_2^2e^4M_1}{M_2E}\ln\varepsilon .$$

Apart from the logarithm, the target enters as $Z_2^2/M_2=Z_2(Z_2/M_2)$. This would be linear along the line if $Z_2/M_2$ were constant. The ratio is 0.40 u⁻¹ for Hf and 0.50 u⁻¹ for O, which is close enough for a near-cancellation:

$$\frac{\bar Z^2/\bar M}{\overline{Z^2/M}}=\frac{12.26}{12.35}=0.993 .$$

The formal limit of the discrepancy is thus −0.7 %. The logarithms delay the approach. At 20 MeV, $\varepsilon$ is a thousand times its value in the table, and $\ln\varepsilon$ is 3.67 for Hf, 4.73 for O and 4.30 for the average atom. The ratio becomes

$$\frac{12.26\times4.30}{(29.04\times3.67+2\times4.00\times4.73)/3}\approx1.095,$$

still an excess of 9.5 %. At lower energies the fit gives an excess of 18.7 % at 2 MeV, 33.1 % at 200 keV and 40.2 % at 2 keV. These values carry the error of the fit: the scattering integral gives 9.4, 19.6, 32.7 and 40.2 % at the same four energies, and the switch of formula at $\varepsilon=30$ puts small steps, under one percentage point, into the fitted trend. The formal limit belongs to this nonrelativistic formula and is not a prediction for real ions at unlimited energy.

### What this means for a real implant

In a real film the ion also loses energy to electrons. The Lindhard–Scharff estimate, summed over the elements, is 253 eV/nm, or 15 % of the additive nuclear part. Adding this same additive value to both nuclear values lowers the discrepancy in total stopping to 34 %; if the average atom is used in the electronic term as well (about 320 eV/nm), the discrepancy is 37 %. Replacing the universal potential by the Kr-C potential with the Firsov screening length changes the additive nuclear cross-section by −1.4 % and gives a discrepancy of 40 %. The isolated-pair picture becomes doubtful at impact parameters comparable with the atomic spacing $N^{-1/3}=0.23$ nm. Collisions beyond $N^{-1/3}/\sqrt\pi=0.13$ nm, the radius of a disc of area $N^{-2/3}$, supply only 0.05 % of the nuclear stopping at 20 keV, though their share grows as the ion slows down.

The error carries over to the path length. If the ion is taken to slow down smoothly, this is $\int_0^{E_0}dE/[N(S_n+S_e)]$, where $S_n$ and $S_e$ are the nuclear and electronic cross-sections and $E_0=20$ keV. In a film thick enough to stop the ion, the additive value is 16.5 nm. The average atom, used for the nuclear part only, gives 12.2 nm, which is 26 % too short; used for the electronic part as well, it gives 12.0 nm, 28 % too short. The lengths depend on the low-energy end, where the isolated-pair picture fails: ending the integral at 5 eV gives 16.1 and 11.9 nm, ending it at 100 eV gives 15.2 and 11.2 nm, while the 26 % stays the same. That percentage holds for smooth slowing down and should not be carried over to the depth of the implant.

Neither length is an implantation depth. The ion's direction is lost over a transport length $\Lambda$, defined by

$$\frac1\Lambda=N\sum_i x_i\int(1-\cos\psi_i)\,2\pi b\,db,$$

where $\psi_i$ is the laboratory deflection of the ion. At 20 keV, $\Lambda=15$ nm, comparable with the whole path, so the track is far from straight.

A real thin film also breaks the assumption of smooth slowing down. For independent encounters the variance of the nuclear loss in a thin layer is $N\Delta x\sum_i x_i\int T_i^2\,2\pi b\,db$. For 1 nm at 20 keV its square root is 3.1 keV, larger than the mean nuclear loss of 1.7 keV. Rare close collisions carry much of the loss, so the mean does not tell you the energy at which an individual ion leaves the film. That calls for a collision-by-collision simulation in which each target atom is chosen as Hf or O. If the film is partly crystalline, channelling can also invalidate the random-target assumption; I have not estimated that effect.

For the mean nuclear stopping of a random compound, then, evaluate the formula once per element and average the results by atomic fraction. If you prefer mass fractions $w_i=x_iM_i/\bar M$, use $N=\rho/(\bar Mm_u)$, where $\rho$ is the density, masses are in atomic mass units and $m_u$ is that unit. Then

$$N\sum_i x_iS_i=\frac{\rho}{m_u}\sum_i w_i\frac{S_i}{M_i},$$

so mass fractions weight the stopping per unit mass, $S_i/M_i$, and not $S_i$ itself. The numerical output below lists the values for both methods.

## Values computed for the example and the checks

```
Ion: As, Z = 33, M = 74.922 u, E = 20 keV
Hf: Z = 72, M = 178.49 u
O: Z = 8, M = 15.999 u
Average atom: Z = 29.333, M = 70.163 u
Film density (rough input): 9.5 g/cm3
Atomic density N: 81.54 atoms/nm3
Coulomb constant e^2/(4 pi eps0): 1.43996 eV nm
Bohr radius: 0.052918 nm
Hf: screening length 0.009544 nm, eps 0.03930, s_n 0.2581
Hf: S formula 31.309 eV nm2, fit minus integral -0.00 %
O: screening length 0.012175 nm, eps 0.11272, s_n 0.3231
O: S formula 15.486 eV nm2, fit minus integral -0.11 %
average: screening length 0.010624 nm, eps 0.07372, s_n 0.2995
average: S formula 28.784 eV nm2, fit minus integral -0.10 %
Additive S: 20.760 eV nm2 = 207.6 e-15 eV cm2
Average-atom S: 28.784 eV nm2 = 287.8 e-15 eV cm2
Difference of S: 8.024 eV nm2
Difference from curvature integral: 8.024 eV nm2
Additive nuclear stopping power: 1693 eV/nm
Average-atom nuclear stopping power: 2347 eV/nm
Discrepancy, universal formula: 38.6 %
Discrepancy, scattering integral: 38.7 %
Additive S, scattering integral: 20.773 eV nm2
Average-atom S, scattering integral: 28.814 eV nm2
Monte Carlo S: 20.743 +- 0.105 eV nm2
Monte Carlo encounters: 3000000
Discrepancy, only charges different: 23.0 %
Discrepancy, only masses different: -2.5 %
Discrepancy at 2 keV: 40.2 %
Discrepancy at 20 keV: 38.6 %
Discrepancy at 200 keV: 33.1 %
Discrepancy at 2000 keV: 18.7 %
Discrepancy at 20000 keV: 9.5 %
Formal high-energy limit of discrepancy: -0.68 %
Discrepancy for As in SiO2 at 20 keV: 1.7 %
Electronic S, additive estimate: 3.104 eV nm2
Electronic stopping power: 253 eV/nm
Electronic/nuclear, additive: 14.9 %
Discrepancy in total stopping: 33.6 %
Additive S with Kr-C potential: 20.488 eV nm2
Kr-C additive S relative to universal integral: -1.4 %
Discrepancy with Kr-C potential: 40.4 %
Half-spacing impact parameter: 0.1301 nm
Share of S from more distant collisions: 0.05 %
Energy straggling (rms) for 1 nm: 3117 eV
Transport length at 20 keV: 15.0 nm
Path length, nuclear only: additive 18.61 nm, average atom 13.33 nm
Path-length change, nuclear only: -28.4 %
Path length, with electronic: additive 16.53 nm, average atom 12.22 nm
Path-length change, with electronic: -26.1 %
```
